# Why fixed plane-wave lists lose their cutoffs when a cell expands: a program that tests the result

```python
"""
Result under test: if the integer plane-wave indices are kept while a cell is
strained, the orbital cutoff and the density cutoff both scale as V^(-2/3) for
isotropic strain (guaranteed cutoff: nominal / largest singular value squared
for a general strain). Expansion then worsens orbitals and augmentation charge,
and rebuilding both sets repairs this.

Model (Hartree atomic units): cubic cell of edge a, one ion of Gaussian charge
Z, two electrons in one Gamma-point orbital phi, ultrasoft overlap
S = 1 + q|beta><beta|, density = 2(|phi|^2 + <beta|phi>^2 Q(r)), Hartree
electrostatics, no exchange or correlation.
Gaussians: beta ~ exp(-r^2/2w^2), Q ~ q exp(-r^2/s^2), ion ~ exp(-r^2/rc^2).
A set is labelled by its largest squared integer index.
"""
from math import isqrt, pi, sqrt
import numpy as np
from scipy.constants import physical_constants
from scipy.fft import fftn, ifftn, next_fast_len
from scipy.linalg import eigh
from scipy.special import erfc

OCC, Z = 2.0, 2.0
W_BETA, S_AUG, R_ION = 0.7, 0.25, 0.7
Q_AUG, D_BARE = 0.5, 0.5
HARTREE = physical_constants["Hartree energy"][0]
BOHR = physical_constants["Bohr radius"][0]
GPA = HARTREE / BOHR**3 / 1e9


def integer_cube(k):
    r = np.arange(-k, k + 1)
    return np.array(np.meshgrid(r, r, r, indexing="ij")).reshape(3, -1).T


def index_limit(cutoff, a):
    """Largest squared integer index with G^2/2 <= cutoff."""
    return int(2 * cutoff * (a / (2 * pi))**2)


def ion_lattice(a):
    """Ion-ion energy (with constant self term) and its d/d ln a."""
    n2 = (integer_cube(15)**2).sum(1)
    g2 = (2 * pi / a)**2 * n2[n2 > 0]
    ion = Z * np.exp(-R_ION**2 * g2 / 4)
    coul = 4 * pi / g2 / a**3
    energy = 0.5 * np.sum(coul * ion**2)
    slope = -energy + np.sum(coul * ion**2 * R_ION**2 * g2 / 2)
    return energy, slope


def solve(a, orb_limit, den_limit):
    """Self-consistent energy and analytic pressure for given index sets."""
    volume, unit = a**3, (2 * pi / a)**2
    kw, kd = isqrt(orb_limit), isqrt(den_limit)
    vec = integer_cube(kw)
    vec = vec[(vec**2).sum(1) <= orb_limit]
    # The lowest orbital is fully symmetric: use one function per cubic star.
    stars, first, member, size = np.unique(
        np.sort(np.abs(vec), axis=1), axis=0, return_index=True,
        return_inverse=True, return_counts=True)
    member = np.asarray(member).ravel()
    to_star = np.zeros((len(vec), len(stars)))
    to_star[np.arange(len(vec)), member] = 1 / np.sqrt(size[member])

    m = next_fast_len(max(2 * kd, 4 * kw) + 1)
    f2 = np.rint(np.fft.fftfreq(m) * m)**2
    n2 = f2[:, None, None] + f2[None, :, None] + f2[None, None, :]
    inside = (n2 > 0) & (n2 <= den_limit)
    g2 = unit * n2[inside]
    aug = Q_AUG * np.exp(-S_AUG**2 * g2 / 4)
    ion = Z * np.exp(-R_ION**2 * g2 / 4)
    coul = 4 * pi / g2 / volume

    k2 = unit * (vec**2).sum(1)
    beta = ((4 * pi * W_BETA**2)**0.75 * np.exp(-W_BETA**2 * k2 / 2)
            / sqrt(volume))
    beta_star = to_star.T @ beta
    kin = unit * (stars**2).sum(1) / 2
    overlap = np.eye(len(stars)) + Q_AUG * np.outer(beta_star, beta_star)
    diff = (vec[first][:, None, :] - vec[None, :, :]) % m
    diff = (diff[..., 0], diff[..., 1], diff[..., 2])
    place = tuple((vec % m).T)

    dens = ion.copy()
    for _ in range(300):
        pot = np.zeros((m, m, m))
        pot[inside] = coul * (dens - ion)
        d_screened = D_BARE + np.sum(pot[inside] * aug)
        local = (pot[diff] @ to_star) * np.sqrt(size)[:, None]
        ham = (np.diag(kin) + (local + local.T) / 2
               + d_screened * np.outer(beta_star, beta_star))
        val, x = eigh(ham, overlap, subset_by_index=[0, 0])
        eps, x = val[0], x[:, 0]
        c, p = to_star @ x, beta_star @ x
        grid = np.zeros((m, m, m), complex)
        grid[place] = c
        smooth = fftn(np.abs(ifftn(grid))**2).real * m**3
        new = OCC * (smooth[inside] + p**2 * aug)
        if np.max(np.abs(new - dens)) < 1e-9:
            break
        dens += 0.3 * (new - dens)
    else:
        raise RuntimeError("self-consistency not reached")

    kinetic = OCC * np.sum(kin * x**2)
    electro = 0.5 * np.sum(coul * (new**2 - 2 * new * ion))
    e_ion, slope_ion = ion_lattice(a)
    energy = kinetic + OCC * D_BARE * p**2 + electro + e_ion
    # Derivative with respect to ln a at fixed indices and coefficients.
    dp = -1.5 * p + np.sum(W_BETA**2 * k2 * beta * c)
    dn = OCC * aug * (2 * p * dp + p**2 * S_AUG**2 * g2 / 2)
    dion = ion * R_ION**2 * g2 / 2
    slope = (-2 * kinetic + 2 * OCC * D_BARE * p * dp - electro
             + np.sum(coul * ((new - ion) * dn - new * dion))
             + slope_ion - 2 * OCC * eps * Q_AUG * p * dp)
    return dict(E=energy, P=-slope / (3 * volume), eps=eps, p2=p**2,
                npw=len(vec), nden=int(inside.sum()) + 1, vec=vec, k2=k2,
                beta=beta, pot=pot, D=d_screened, m=m)


# Strain law: search for the lowest plane wave missing from a fixed set.
radius2 = 900
cube = integer_cube(36)
missing = cube[(cube**2).sum(1) > radius2]
strains = {
    "isotropic, edge x 1.1": 1.1 * np.eye(3),
    "tetragonal, constant volume": np.diag([1.1, 1.1**-0.5, 1.1**-0.5]),
    "simple shear 0.15": np.array([[1, 0.15, 0], [0, 1, 0], [0, 0, 1.0]]),
}
print("Guaranteed cutoff / nominal cutoff (dimensionless):")
for name, F in strains.items():
    found = np.min(((missing @ np.linalg.inv(F))**2).sum(1)) / radius2
    law = 1 / np.linalg.svd(F, compute_uv=False)[0]**2
    # Lattice vectors are discrete, so the search lies slightly above the law.
    assert law * (1 - 1e-12) <= found < 1.02 * law
    if name.startswith("isotropic"):
        assert abs(found / np.linalg.det(F)**(-2 / 3) - 1) < 0.02
    print(f"  {name}: V/V0 {np.linalg.det(F):.4f},"
          f" law {law:.4f}, search {found:.4f}")

A0, EC, ERHO = 7.0, 8.0, 64.0
EC_REF, ERHO_REF = 20.0, 200.0
orb0, den0 = index_limit(EC, A0), index_limit(ERHO, A0)
print(f"Model: Z {Z:.0f}, electrons {OCC:.0f}, q {Q_AUG}, bare D {D_BARE} Ha")
print(f"Widths (bohr): projector {W_BETA}, augmentation {S_AUG}, ion {R_ION}")
print(f"Start: a {A0} bohr, Ec {EC} Ha, Erho {ERHO} Ha")
print(f"Reference cutoffs: Ec {EC_REF} Ha, Erho {ERHO_REF} Ha")
print(f"Largest squared index: orbital {orb0}, density {den0}")


def analyse(a, orb, den, ref):
    """Separate orbital and augmentation errors of one pair of sets."""
    full = solve(a, orb, den)
    orbital_only = solve(a, orb, index_limit(ERHO_REF, a))
    return (full, orbital_only, orbital_only["E"] - ref["E"],
            full["E"] - orbital_only["E"])


def augmentation_estimate(p2, erho):
    charge = OCC * Q_AUG * p2
    return -charge**2 * erfc(S_AUG * sqrt(erho)) / (S_AUG * sqrt(2 * pi))


fixed, reference = {}, {}
for a in (6.3, 7.0, 7.7):
    scale = (a**3 / A0**3)**(-2 / 3)
    reference[a] = solve(a, index_limit(EC_REF, a), index_limit(ERHO_REF, a))
    fixed[a] = analyse(a, orb0, den0, reference[a])
    full, _, err_orb, err_aug = fixed[a]
    estimate = augmentation_estimate(full["p2"], ERHO * scale)
    assert err_orb > 0 > err_aug
    # The estimate replaces a lattice sum by an integral: shell noise remains.
    assert abs(estimate / err_aug - 1) < 0.20
    print(f"Fixed sets, a {a} bohr, V/V0 {(a / A0)**3:.4f}:")
    print(f"  effective Ec {EC * scale:.3f} Ha, Erho {ERHO * scale:.2f} Ha")
    print(f"  energy {full['E']:.6f} Ha, reference {reference[a]['E']:.6f} Ha")
    print(f"  orbital error {1e3 * err_orb:.4f} mHa")
    print(f"  augmentation error {1e3 * err_aug:.4f} mHa,"
          f" estimate {1e3 * estimate:.4f} mHa")
    print(f"  net error {1e3 * (err_orb + err_aug):.4f} mHa,"
          f" projection squared {full['p2']:.4f}")

assert fixed[6.3][2] < fixed[7.0][2] < fixed[7.7][2]
assert abs(fixed[6.3][3]) < abs(fixed[7.0][3]) < abs(fixed[7.7][3])

# Full diagonalization checks the symmetry-reduced orbital.
start = fixed[7.0][0]
d = (start["vec"][:, None, :] - start["vec"][None, :, :]) % start["m"]
bb = np.outer(start["beta"], start["beta"])
h_full = (np.diag(start["k2"] / 2) + start["pot"][d[..., 0], d[..., 1],
          d[..., 2]] + start["D"] * bb)
lowest = eigh(h_full, np.eye(len(bb)) + Q_AUG * bb, eigvals_only=True,
              subset_by_index=[0, 0])[0]
assert abs(lowest - start["eps"]) < 1e-8
print(f"Orbital energy at start: star basis {start['eps']:.6f} Ha,"
      f" full basis {lowest:.6f} Ha")

# Analytic pressure against energies recomputed with the same index sets.
h = 0.01
e_up, e_down = (solve(A0 + t, orb0, den0)["E"] for t in (h, -h))
p_diff = -(e_up - e_down) / ((A0 + h)**3 - (A0 - h)**3)
assert abs(p_diff - start["P"]) < 1e-7
print(f"Pressure at start: analytic {start['P'] * GPA:.4f} GPa,"
      f" fixed-set difference {p_diff * GPA:.4f} GPa")

# Rebuild both sets at the expanded cell with the original cutoffs.
A1 = 7.7
orb1, den1 = index_limit(EC, A1), index_limit(ERHO, A1)
rebuilt = analyse(A1, orb1, den1, reference[A1])
old = fixed[A1]
assert 0 < rebuilt[2] < 0.7 * old[2]
assert abs(rebuilt[3]) < 0.7 * abs(old[3])
print(f"Rebuilt sets at a {A1} bohr: squared indices {orb1} and {den1}")
print(f"  orbital plane waves: {old[0]['npw']} -> {rebuilt[0]['npw']}")
print(f"  density plane waves: {old[0]['nden']} -> {rebuilt[0]['nden']}")
print(f"  orbital error {1e3 * rebuilt[2]:.4f} mHa")
print(f"  augmentation error {1e3 * rebuilt[3]:.4f} mHa")
print(f"  net error {1e3 * (rebuilt[2] + rebuilt[3]):.4f} mHa")

p_ref = reference[A1]["P"]
assert old[1]["P"] < p_ref
assert old[0]["P"] > old[1]["P"]
print(f"Pressures at a {A1} bohr (GPa):")
print(f"  reference {p_ref * GPA:.4f}")
print(f"  fixed sets {old[0]['P'] * GPA:.4f}")
print(f"  rebuilt sets {rebuilt[0]['P'] * GPA:.4f}")
print(f"  fixed sets, orbital part of error"
      f" {(old[1]['P'] - p_ref) * GPA:.4f}")
print(f"  fixed sets, augmentation part of error"
      f" {(old[0]['P'] - old[1]['P']) * GPA:.4f}")

# Bound the change of the reference energy at the largest cell by 0.02 mHa.
# This is not convergence on the scale of the smallest orbital error: much
# larger reference cutoffs raise each orbital error by about 0.015 mHa, which
# doubles the one at 6.3 bohr.
larger = solve(A1, index_limit(24.0, A1), index_limit(240.0, A1))
change = larger["E"] - reference[A1]["E"]
assert abs(change) < 2e-5
print(f"Reference change at Ec 24 Ha, Erho 240 Ha: {1e3 * change:.5f} mHa")
inflate = (A1**3 / A0**3)**(2 / 3)
print(f"Starting cutoffs that keep nominal values up to a {A1} bohr:"
      f" Ec {EC * inflate:.2f} Ha, Erho {ERHO * inflate:.2f} Ha")
print("OK")
```

Running it gives:

```
Guaranteed cutoff / nominal cutoff (dimensionless):
  isotropic, edge x 1.1: V/V0 1.3310, law 0.8264, search 0.8274
  tetragonal, constant volume: V/V0 1.0000, law 0.8264, search 0.8277
  simple shear 0.15: V/V0 1.0000, law 0.8608, search 0.8652
Model: Z 2, electrons 2, q 0.5, bare D 0.5 Ha
Widths (bohr): projector 0.7, augmentation 0.25, ion 0.7
Start: a 7.0 bohr, Ec 8.0 Ha, Erho 64.0 Ha
Reference cutoffs: Ec 20.0 Ha, Erho 200.0 Ha
Largest squared index: orbital 19, density 158
Fixed sets, a 6.3 bohr, V/V0 0.7290:
  effective Ec 9.877 Ha, Erho 79.01 Ha
  energy 0.997405 Ha, reference 0.997583 Ha
  orbital error 0.0133 mHa
  augmentation error -0.1922 mHa, estimate -0.1926 mHa
  net error -0.1789 mHa, projection squared 0.2685
Fixed sets, a 7.0 bohr, V/V0 1.0000:
  effective Ec 8.000 Ha, Erho 64.00 Ha
  energy 1.028692 Ha, reference 1.029184 Ha
  orbital error 0.0564 mHa
  augmentation error -0.5483 mHa, estimate -0.5494 mHa
  net error -0.4919 mHa, projection squared 0.2713
Fixed sets, a 7.7 bohr, V/V0 1.3310:
  effective Ec 6.612 Ha, Erho 52.89 Ha
  energy 1.050736 Ha, reference 1.051742 Ha
  orbital error 0.2123 mHa
  augmentation error -1.2181 mHa, estimate -1.2218 mHa
  net error -1.0058 mHa, projection squared 0.2749
Orbital energy at start: star basis -0.072423 Ha, full basis -0.072423 Ha
Pressure at start: analytic -7.4783 GPa, fixed-set difference -7.4783 GPa
Rebuilt sets at a 7.7 bohr: squared indices 24 and 192
  orbital plane waves: 365 -> 485
  density plane waves: 8385 -> 11075
  orbital error 0.0510 mHa
  augmentation error -0.5747 mHa
  net error -0.5238 mHa
Pressures at a 7.7 bohr (GPa):
  reference -4.4875
  fixed sets -4.3416
  rebuilt sets -4.3905
  fixed sets, orbital part of error -0.0556
  fixed sets, augmentation part of error 0.2015
Reference change at Ec 24 Ha, Erho 240 Ha: -0.00603 mHa
Starting cutoffs that keep nominal values up to a 7.7 bohr: Ec 9.68 Ha, Erho 77.44 Ha
OK
```
